\section*{Choosing a Solver for Periodic Trap Occupancy in a Switched Transistor}

\section{The setting and the result}

A self-consistent state $f=\Phi(f)$ can be sought by repeating the map $\Phi$ or by Newton's method, and either way a convergence threshold is needed. The self-consistent field of electronic-structure theory is one such problem. Here $\Phi$ is one switching cycle of a transistor with charge traps, and $f$ is the list of trap occupancies at turn-off. With $M=\partial\Phi/\partial f$, the Newton correction $\delta$ and the error left by plain repetition are
\begin{equation}
(I-M)\,\delta=\Phi(f)-f,\qquad
f^*-f_k\simeq M(I-M)^{-1}(f_k-f_{k-1}).
\label{eq:result}
\end{equation}
The periodic state $f^*$ attracts nearby starts if all eigenvalues of $M$, called multipliers, have modulus below one. If the multiplier of largest modulus, $\rho$, is real, positive and close to one, a small change per cycle can hide an error larger by $\rho/(1-\rho)$. For a dominant multiplier near $-1$ the iterates alternate and the error is only about half the change.

In the example below, a GaN transistor model at 10 kHz and 300 K without field-assisted emission, repetition from empty traps needs 2867 cycles to come within $10^{-6}$ of $f^*$. Newton shooting from the same start needs 11 cycle integrations and finds the same state.

\section{Rates that depend on occupancy}

Two groups of acceptor-like traps, neutral when empty, lie in a sheet at distance $d$ from the nearest electrode. Group $i$ has areal density $N_i$, filled fraction $f_i$ and depth $E_i$ below the conduction band. The trapped density is $Q=\sum_jN_jf_j$. The electrode is the channel when the transistor conducts and the gate or field plate when it blocks; the same effective $d$ is assumed for both.

With a remote back plane the trapped charge adds almost no field beyond the sheet. Gauss's law then gives an added field $qQ/\varepsilon$ between sheet and electrode, and an electron at the sheet is raised by
\begin{equation}
U=\frac{q^2Qd}{\varepsilon}.
\end{equation}
The local density of free electrons falls by the factor $e^{-U/kT}$, if these electrons are non-degenerate, have the lattice temperature $T$ and keep their quasi-Fermi level. The capture rate is cross-section times thermal speed times local density, so
\begin{equation}
c(Q)=\sigma v\,n\,e^{-bQ},\qquad b=\frac{q^2d}{\varepsilon kT},\qquad v=\sqrt{3kT/m},
\end{equation}
where $n$ is the local density at $Q=0$ and differs between the phases.

The emission rate follows from equilibrium, where capture and emission balance: $e_if_i=\sigma v n_{\rm eq}(1-f_i)$. For trap degeneracy one, $(1-f_i)/f_i=e^{(E_t-E_F)/kT}$, and $n_{\rm eq}=N_ce^{-(E_c-E_F)/kT}$. The Fermi level cancels in the product:
\begin{equation}
e_i=\sigma vN_c\,e^{-E_i/kT},\qquad E_i=E_c-E_t .
\end{equation}
The trap level moves with the band, so $U$ does not enter $e_i$. Both groups have the same $\sigma$, hence the same $c$, and in each phase
\begin{equation}
\dot f_i=c(Q)(1-f_i)-e_if_i .
\label{eq:ode}
\end{equation}
At $f_i=0$ the derivative is $c>0$, and at $f_i=1$ it is $-e_i<0$. Occupancies therefore stay between zero and one. A cycle consists of a blocking phase followed by a conducting phase, with abrupt switching at fixed times.

\section{Newton shooting}

To obtain $M$, let $S(t)$ be the derivative of $f(t)$ with respect to the starting occupancies. Differentiating \eqref{eq:ode} gives
\begin{align}
\dot S&=JS,\qquad S(0)=I,\qquad M=S(t_{\rm cycle}),\\
J_{ij}&=-(c+e_i)\delta_{ij}-b\,c\,(1-f_i)N_j .
\label{eq:jac}
\end{align}
The last term comes from $\partial c/\partial f_j=-bN_jc$. Since the switching times do not depend on $f$, $S$ is continuous across them.

Write $G(f)=\Phi(f)-f$. Its derivative is $M-I$, and setting the linear expansion $G+(M-I)\delta$ to zero gives the first part of \eqref{eq:result}. Along this step, at fraction $s$,
\begin{equation}
\frac{d}{ds}|G(f+s\delta)|^2\Big|_{s=0}=2G\cdot(M-I)\delta=-2|G|^2 .
\end{equation}
A short enough step therefore lowers the residual. The safeguard halves a step until it does so and keeps all occupancies between zero and one. If no fraction of the step down to $1/512$ meets both conditions, one plain cycle is taken instead. This makes the search robust but does not prove convergence from every start.

Without feedback, $b=0$, equation \eqref{eq:ode} is linear in $f$ with given coefficients. Then $\Phi$ is affine, its linear expansion is exact, and one Newton step solves the problem. The later steps in a real case are the price of occupancy-dependent rates.

\section{What the threshold should measure}

Near $f^*$, one plain cycle gives $f_k-f^*\simeq M(f_{k-1}-f^*)$. Subtracting $f_{k-1}-f^*$ from both sides,
\begin{equation}
\Delta_k\equiv f_k-f_{k-1}\simeq-(I-M)(f_{k-1}-f^*).
\end{equation}
Solving for $f_{k-1}-f^*$ and multiplying by $M$ gives
\begin{equation}
f_k-f^*\simeq-M(I-M)^{-1}\Delta_k ,
\end{equation}
which is the second part of \eqref{eq:result}. After the faster component has died out, $\Delta_k$ lies along the slow eigenvector and the error is $\rho/(1-\rho)$ times the change. Three rules follow near the solution when the dominant multiplier is real and positive, as the next section shows for two trap groups.
\begin{itemize}
\item For plain repetition, demand a change below $(1-\rho)\epsilon/\rho$ to reach an error $\epsilon$. The ratio of successive late changes estimates $\rho$.
\item For Newton's method, apply the threshold to $\delta$. The residual is $(I-M)\delta$ and is smaller by $1-\rho$ along the slow direction.
\item An integration error $\eta$ in $\Phi$ shifts the fixed point by about $(I-M)^{-1}\eta$. Along the slow direction, the cycle must be integrated to about $(1-\rho)\epsilon$.
\end{itemize}
The third rule applies to both solvers: Newton's method removes the long wait, but not the sensitivity to integration error.

\section{Is the periodic state unique?}

Agreement between two solvers started at one point does not exclude another periodic state. For two trap groups, two special starts settle the question. Write $f\preceq g$ if $f_1\le g_1$ and $f_2\ge g_2$.

Take two solutions with $f\preceq g$ initially and let $w=g-f$. Then $\dot w=Aw$, where $A$ is $J$ averaged over the straight segment from $f$ to $g$. By \eqref{eq:jac}, $A_{12}\le0$ and $A_{21}\le0$. With $u_1=w_1$ and $u_2=-w_2$,
\begin{equation}
\dot u_1=A_{11}u_1+|A_{12}|u_2,\qquad
\dot u_2=A_{22}u_2+|A_{21}|u_1 .
\end{equation}
The factors $\exp(-\int A_{ii}dt)$ remove the diagonal terms and leave non-negative coupling coefficients. Solving by repeated integration then adds only non-negative terms to the non-negative initial values. Thus $u_1,u_2\ge0$ at all later times, and $\Phi$ preserves the order.

The start $L_0=(0,1)$ is the lowest possible state in this order and $H_0=(1,0)$ the highest. Hence $L_0\preceq\Phi(L_0)$, and repeated use of $\Phi$ gives a rising sequence $L_k$; likewise $H_k$ falls. Both are bounded, so they converge, and by continuity their limits are periodic states. This proves existence. Every other start obeys
\begin{equation}
L_k\preceq\Phi^k(f)\preceq H_k .
\end{equation}
If the two limits coincide, that state is unique and attracts every start.

The same property fixes the character of the multipliers. The diagonal elements of $M$ are non-negative and the off-diagonal ones non-positive, so $(M_{11}-M_{22})^2+4M_{12}M_{21}\ge0$ and the multipliers are real. Since $\det M=\exp\int{\rm tr}J\,dt>0$ and the trace is non-negative, both are positive. The approach to $f^*$ therefore does not alternate in sign from cycle to cycle.

The argument fails for three or more groups: each pair would have to be ordered oppositely, which three signs cannot achieve. Convergence from several starts is then evidence, not proof.

\section{Fast and slow switching}

Let $D$ be the conducting fraction of the period $T_s$. If $T_s$ is short, $f$ changes by order $T_s$ within a cycle, and integrating \eqref{eq:ode} gives
\begin{align}
\Phi_i(f)-f_i&=T_s\left[C(Q)(1-f_i)-e_if_i\right]+O(T_s^2),\\
C(Q)&=(1-D)c_{\rm off}(Q)+D\,c_{\rm on}(Q).
\end{align}
To leading order the bracket vanishes:
\begin{equation}
f_i=\frac{C(Q)}{C(Q)+e_i},\qquad Q=\sum_iN_i\frac{C(Q)}{C(Q)+e_i}.
\label{eq:avg}
\end{equation}
The right side of the second equation falls with $Q$ while the left side rises, so there is one root. A bracketing root search finds it, and it is a good Newton start for fast switching.

The derivative of the bracket is $-K$, with
\begin{equation}
K_{ij}=(C+e_i)\delta_{ij}+bC(1-f_i)N_j .
\end{equation}
The added term is an outer product of two vectors, so $\det K=\prod_i(C+e_i)\,\bigl[1+bC\sum_iN_i(1-f_i)/(C+e_i)\bigr]>0$. The fixed point therefore differs from \eqref{eq:avg} by order $T_s$. The multipliers are approximately $e^{-\lambda T_s}$, where $\lambda$ are the eigenvalues of $K$. Raising the frequency thus raises the number of plain cycles in proportion, while the physical settling time $1/\lambda$ stays the same.

In the opposite limit each phase lasts long enough to reach its own stationary state. The memory of the start is lost, $M$ tends to zero, and plain repetition converges in a few cycles.

\section{Worked example}

The parameters are rough typical values for a GaN power transistor: $E_i=0.50$ and $0.60$ eV, $N_i=4\times10^{11}$ and $6\times10^{11}$ cm$^{-2}$, $\sigma=10^{-15}$ cm$^2$, $m=0.20\,m_e$, $\varepsilon=9.5\,\varepsilon_0$, $d=20$ nm, 300 K, 10 kHz and $D=0.5$. The electron density at empty traps is $10^{12}$ cm$^{-3}$ when blocking. When conducting, the band there lies 0.50 eV above the Fermi level.

With $v=2.612\times10^7$ cm/s and $N_c=2.244\times10^{18}$ cm$^{-3}$, the emission rates are 233.56 and 4.880 s$^{-1}$. Capture at $Q=0$ is 26116 s$^{-1}$ when blocking and 233.56 s$^{-1}$ when conducting. A trapped density of $10^{12}$ cm$^{-2}$ lifts the band by 0.381 eV, so $b=0.3810/0.02585=14.74$ per $10^{12}$ cm$^{-2}$.

The root of \eqref{eq:avg} is $Q=4.656\times10^{11}$ cm$^{-2}$. There
\begin{align}
C&=\tfrac12(26116+234)\,e^{-14.736\times0.4656}=13.8\ {\rm s}^{-1},\\
f_1&=\frac{13.8}{13.8+233.6}=0.056,\qquad f_2=\frac{13.8}{13.8+4.88}=0.739 .
\end{align}
Feedback has reduced capture a thousandfold. Without it, $Q$ at turn-on would be $9.95\times10^{11}$ cm$^{-2}$, with the traps almost full.

In units of s$^{-1}$, the matrix $K$ at this point is
\begin{equation}
K\simeq\begin{pmatrix}324&115\\21.3&50.6\end{pmatrix},\qquad
\lambda\simeq41.9,\ 333\ {\rm s}^{-1}.
\end{equation}
With $T_s=10^{-4}$ s this predicts multipliers 0.9958 and 0.967. Shooting gives 0.99582 and 0.96726, hence a slow settling time of 23.9 ms.

The shooting calculation used an adaptive eighth-order Runge--Kutta method and stopped at $|\delta|<10^{-8}$. Its steps from empty traps, measured by the larger component, were 0.21, 0.12, 0.13, 0.12, 0.092, 0.050, 0.014, $9.7\times10^{-4}$, $4.6\times10^{-6}$ and $10^{-10}$. A one-variable model shows how an exponential rate limits the early steps. For $g=Ae^{-bQ}-B$, Newton's step is
\begin{equation}
-\frac{g}{g'}=\frac1b\left(1-\frac BA e^{bQ}\right)\simeq\frac1b
\end{equation}
far below the root. Here $1/b=6.8\times10^{10}$ cm$^{-2}$, which would change $f_2$ by 0.11 if that group took all the charge. The model omits the exchange between groups and the finite cycle length, so it gives only the scale of the steps: in units of $1/b$, the first five changes of $Q$ are 3.0, 1.2, 0.9, 0.7 and 0.6. Four other starts needed 6 to 14 cycle integrations.

Brute force used a fixed-step fourth-order Runge--Kutta method, with 20 steps per blocking phase and 4 per conducting phase. After 12000 cycles, runs from $(0,0)$, $(0,1)$ and $(1,0)$ all gave $f=(0.055487,\,0.738713)$ at turn-off. Their largest deviation from the Newton result was $3\times10^{-14}$. Since the two extreme starts meet, the periodic state is unique to numerical accuracy; rounding errors were not rigorously enclosed.

The run from empty traps first changed by less than $10^{-6}$ in cycle 1560. Its error was then $2.38\times10^{-4}$, as $\rho/(1-\rho)=0.99582/0.00418=238$ predicts. Reaching $10^{-6}$ takes another $\ln(238)/0.00419\simeq1306$ cycles, in agreement with the total of 2867. The comparison with 11 Newton integrations counts cycles, not computer time: each Newton cycle carries six variables instead of two.

If the channel supplies the full image charge, it loses $Q$ electrons per area. With an untrapped density $n_0=8\times10^{12}$ cm$^{-2}$ and constant mobility, the resistance of the affected region at turn-on rises by
\begin{equation}
\frac{R}{R_0}=\frac{n_0}{n_0-Q}=\frac{8}{8-0.466}=1.062 .
\end{equation}

With all other parameters fixed, the frequency changes the picture as follows ($Q$ in $10^{11}$ cm$^{-2}$).
\begin{center}
\begin{tabular}{rccc}
Frequency & $Q$, turn-on & $Q$, turn-off & $\rho$\\
10 Hz & 4.92 & 3.69 & 0.026\\
100 Hz & 4.78 & 4.46 & 0.663\\
10 kHz & 4.658 & 4.654 & 0.9958\\
100 kHz & 4.656 & 4.656 & 0.9996
\end{tabular}
\end{center}
At 10 Hz the averaged $Q$ is 26\% above the turn-off value, so averaging fails. Plain repetition is adequate there, since each cycle reduces a small error about fortyfold. At 100 kHz averaging suffices for $Q$, whereas plain repetition needs about 2400 cycles for each factor $e$. Newton shooting from half-filled traps took 5 or 6 integrations at every frequency listed.

\section{How far the example represents a device}

The table shows that switching at 100 kHz instead of 10 kHz hardly affects $Q$. The temperature and the field matter more. Each change below is made alone, at 10 kHz, and compared with $Q=4.66\times10^{11}$ cm$^{-2}$ at turn-on. A 400 K lattice, with the blocking-state electron density held fixed, gives $2.61\times10^{11}$. Leakage electrons at 1000 K, with only their Boltzmann factor changed, give $8.29\times10^{11}$. These two cases alone spread the resistance increase from about 3\% to 12\%. Doubling $d$ gives $2.75\times10^{11}$. Temperature also removes the slow approach: $\rho$ falls to 0.90 at 350 K and 0.31 at 400 K, where plain repetition from empty traps needs only 121 and 11 cycles to come within $10^{-6}$.

A field $F$ also lets electrons tunnel out below the band edge. At energy $ukT$ below it, the thermal population is larger by $e^u$ than at the edge. The WKB exponent of the triangular barrier is $-2\int\kappa\,dx=-au^{3/2}$, with $a=4\sqrt{2m}(kT)^{3/2}/(3q\hbar F)$. Emission grows by
\begin{equation}
1+\int_0^{E_i/kT}e^{u-au^{3/2}}du .
\end{equation}
Numerical integration at 0.3 MV/cm gives a factor of about 13 for both groups. Applied to emission while blocking, with capture left unchanged, it lowers $Q$ to $3.77\times10^{11}$ cm$^{-2}$. This field is about a tenth of a rough breakdown field of 3.3 MV/cm. The factor rises steeply with field, to about 90 at 0.5 MV/cm. Even the trapped charge's own field, $qQ/\varepsilon\simeq0.09$ MV/cm between sheet and electrode, would raise emission by a factor of about 2.3 if no other field offset it. The excess falls slowly with field: emission is still 19\% higher at 0.01 MV/cm. Applied while blocking, it lowers $Q$ by 1\% there and by 5\% at 0.09 MV/cm. At 1 MV/cm the factors exceed $10^4$ and $Q$ falls to $0.38\times10^{11}$ cm$^{-2}$. The field also shortens the approach: plain repetition from empty traps needs 517 cycles at 0.3 MV/cm ($\rho=0.977$), 95 at 0.5 MV/cm ($\rho=0.88$) and one at 1 MV/cm. The example without tunneling, and its large cycle count, is therefore a low-field, room-temperature reference case.

The trapped electrons are about $Q^{-1/2}=15$ nm apart, comparable with $d$, so the uniform sheet is a coarse approximation. Exchange of holes with the valence band is absent. The solver's agreement with brute force establishes the periodic state of this model; it does not reduce these physical uncertainties.
